# Self-interstitial injection and the removal of substitutional gold from silicon: a program that tests the result

```python
"""Kick-out gettering of gold in silicon: Au_s + I <-> Au_i.
Result under test: C_i/C_s = r*S, with S = C_I/C_I_eq the self-interstitial
supersaturation and r = C_i_eq/C_s_eq. Consequences under test:
 - at uniform S, gold diffuses with D_eff = D_i*r*S/(1+r*S);
 - if little is stored in mobile species, vacancies are left out and no
   self-interstitials are lost at the back face, the local supersaturation is
   u = S/(1+alpha*s), s = C_s/C_0, alpha = r*D_i*C_0/(D_I*C_I_eq),
   and the removal time is proportional to 1/S.
Symbols: Au_s substitutional gold, Au_i interstitial gold, I self-interstitial,
C_0 initial total gold, W wafer thickness. Lengths in cm, times in s.
Material parameters are rough round values, not measured results."""
from itertools import product
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import comb

TEMP = 1273.15           # K
W = 0.05                 # wafer thickness, cm
C0 = 1e13                # initial gold, cm^-3
RATIO = 0.01             # r
D_AU = 1e-5              # diffusivity of Au_i, cm^2/s
D_SI = 1e-5              # diffusivity of I, cm^2/s
CI_EQ = 1e11             # equilibrium I, cm^-3
CAPTURE = 5e-8           # capture radius, cm
HOUR = 3600.0
KF = 4*np.pi*CAPTURE*(D_AU + D_SI)*CI_EQ   # kick-out rate at S = 1, 1/s (twice the diffusion limit, as Au_s is immobile)
KB = KF/RATIO                              # reverse rate, 1/s


# ---- equilibrium from an explicit sum over lattice occupations ----
def lattice_averages(mu):
    """Two gold atoms share bulk lattice sites, layer lattice sites,
    interstitial sites and traps that use no lattice site. mu is the silicon
    chemical potential over kT. Returns mean numbers of gold in bulk, layer,
    interstitial, trap, then vacancies and self-interstitials."""
    sites, total, sums = 60, 0.0, np.zeros(6)
    for b, l, f, t in product(range(3), repeat=4):
        if b + l + f + t != 2:
            continue
        gold = (comb(sites, b)*comb(sites, l)*comb(sites, f)*comb(sites, t)
                * 20.0**l * 1e-4**f * 5e-4**t)
        for v, n in product(range(9), repeat=2):
            weight = (gold*comb(2*sites - b - l, v)*comb(sites - f, n)
                      * 1e-5**(v + n)*np.exp(mu*(n - v - b - l)))
            total += weight
            sums += weight*np.array([b, l, f, t, v, n])
    return sums/total


ref = lattice_averages(0.0)
lattice_rows = []
for mu in np.log([10.0, 100.0]):
    avg = lattice_averages(mu)
    sup = avg[5]/ref[5]
    mobile_gain = (avg[2]/avg[0])/(ref[2]/ref[0])
    vacancy_gain = avg[4]/ref[4]
    layer_gain = (avg[1]/avg[0])/(ref[1]/ref[0])
    trap_gain = (avg[3]/avg[0])/(ref[3]/ref[0])
    assert abs(mobile_gain/sup - 1) < 3e-3
    assert abs(vacancy_gain*sup - 1) < 3e-3
    assert abs(layer_gain - 1) < 3e-3
    assert abs(trap_gain/sup - 1) < 3e-3
    lattice_rows.append((sup, mobile_gain, vacancy_gain, layer_gain, trap_gain))


# ---- effective diffusivity from the two-species operator at fixed S ----
def slowest_rate(sup, n=80):
    h = W/n
    lap = (np.diag(-2*np.ones(n)) + np.diag(np.ones(n-1), 1)
           + np.diag(np.ones(n-1), -1))
    lap[0, 0], lap[-1, -1] = -3.0, -1.0     # sink in front, closed back
    one = np.eye(n)
    op = np.block([[-KF*sup*one, KB*one],
                   [KF*sup*one, D_AU*lap/h**2 - KB*one]])
    return -np.max(np.linalg.eigvals(op).real)


def d_eff(sup):
    return D_AU*RATIO*sup/(1 + RATIO*sup)


rate_rows = []
for sup in (1.0, 10.0, 1000.0):
    numeric = slowest_rate(sup)
    formula = d_eff(sup)*np.pi**2/(4*W**2)
    assert abs(numeric/formula - 1) < 2e-3
    rate_rows.append((sup, 1/numeric, 1/formula))


# ---- full three-species simulation with finite kick-out rate ----
def simulate(sup, t_end, n=60, store=1.0, sink=True, supply=True,
             pinned_back=False, gold0=C0, stop=None):
    """store scales r and C_I_eq down and both diffusivities up, leaving the
    transport products unchanged. Returns time, Au_s, Au_i (units of gold0)
    and local supersaturation."""
    r, ci = RATIO*store, CI_EQ*store
    d_gold, d_self = D_AU/store, D_SI/store
    kb, h = KF/r, W/n

    def rhs(t, y):
        s, g, u = y[0::3], y[1::3], y[2::3]
        rate = KF*s*u - kb*g
        grad_g, grad_u = np.zeros(n+1), np.zeros(n+1)
        grad_g[1:-1] = np.diff(g)/h
        grad_u[1:-1] = np.diff(u)/h
        if sink:
            grad_g[0] = 2*g[0]/h
        if supply:
            grad_u[0] = 2*(u[0] - sup)/h
        if pinned_back:
            grad_u[-1] = 2*(1 - u[-1])/h
        out = np.empty_like(y)
        out[0::3] = -rate
        out[1::3] = rate + d_gold*np.diff(grad_g)/h
        out[2::3] = d_self*np.diff(grad_u)/h - rate*gold0/ci
        return out

    start = np.empty(3*n)
    start[0::3], start[1::3], start[2::3] = 1/(1+r), r/(1+r), 1.0
    events = None
    if stop is not None:
        def events(t, y):
            return np.mean(y[0::3] + y[1::3]) - stop
        events.terminal = True
    sol = solve_ivp(rhs, (0, t_end), start, method="LSODA", lband=3, uband=3,
                    rtol=1e-6, atol=1e-9, events=events)
    assert sol.success
    if stop is not None:
        assert sol.status == 1
    y = sol.y[:, -1]
    return sol.t[-1], y[0::3], y[1::3], y[2::3]


def time_to_tenth(sup, **options):
    return simulate(sup, 1e7, stop=0.1, **options)[0]


def left_after(sup, t_end, **options):
    _, s, g, _ = simulate(sup, t_end, **options)
    return np.mean(s + g)


def reduced_time(sup, alpha, n=60):
    """Time to 10 % left from the single nonlinear diffusion equation."""
    h = W/n

    def rhs(t, s):
        w = s/(1 + alpha*s)
        grad = np.zeros(n+1)
        grad[1:-1] = np.diff(w)/h
        grad[0] = 2*w[0]/h
        return RATIO*D_AU*sup*np.diff(grad)/h

    def reached(t, s):
        return np.mean(s) - 0.1
    reached.terminal = True
    sol = solve_ivp(rhs, (0, 1e7), np.ones(n), method="LSODA", lband=1,
                    uband=1, rtol=1e-6, atol=1e-9, events=reached)
    assert sol.status == 1
    return sol.t[-1]


alpha = RATIO*D_AU*C0/(D_SI*CI_EQ)

# small-storage limit: profile law, removal time and 1/S scaling
_, s_lim, _, u_lim = simulate(10.0, 1500.0, store=0.02)
profile_error = np.max(np.abs(u_lim*(1 + alpha*s_lim)/10.0 - 1))
assert profile_error < 0.02
lim_1 = time_to_tenth(1.0, store=0.02)
lim_10 = time_to_tenth(10.0, store=0.02)
red_10 = reduced_time(10.0, alpha)
assert abs(lim_10/red_10 - 1) < 0.02
assert abs(lim_1/lim_10/10 - 1) < 0.02
# in this model without vacancies, the scaling must also hold where
# self-interstitial supply limits; vacancies that supply part of the
# self-interstitials by pair generation would weaken it there
heavy_1 = time_to_tenth(1.0, store=0.02, gold0=10*C0)
heavy_lim_10 = time_to_tenth(10.0, store=0.02, gold0=10*C0)
assert abs(heavy_1/heavy_lim_10/10 - 1) < 0.02

# closed supply: removal ends when initial Au_i and the stock of I are spent
closed_left = left_after(1.0, 1e5, supply=False)
closed_formula = 1/(1 + RATIO) - CI_EQ/C0
assert abs(closed_left - closed_formula) < 2e-4

# closed sink: injection mobilizes gold but removes none
_, s_ns, g_ns, _ = simulate(10.0, 1e5, sink=False)
no_sink_total = np.mean(s_ns + g_ns)
no_sink_mobile = np.mean(g_ns)/no_sink_total
assert abs(no_sink_total - 1) < 1e-4
assert abs(no_sink_mobile - RATIO*10/(1 + RATIO*10)) < 1e-4

# worked example, with mesh test
example = [(sup, left_after(sup, HOUR), time_to_tenth(sup))
           for sup in (1.0, 3.0, 10.0)]
assert example[0][1] > example[1][1] > example[2][1]
fine_time = time_to_tenth(10.0, n=120)
mesh_shift = fine_time/example[2][2] - 1
assert abs(mesh_shift) < 0.01
_, s_mid, _, u_mid = simulate(10.0, 900.0)
pinned_1 = time_to_tenth(1.0, pinned_back=True)
pinned_10 = time_to_tenth(10.0, pinned_back=True)
heavy_10 = time_to_tenth(10.0, gold0=10*C0)

# ---- capacity of a phosphorus layer acting through the Fermi level only ----
DONORS, N_INTRINSIC, N_BAND, LAYER = 3e20, 1e19, 2.5e20, 1e-4


def fermi_half(eta):
    value = quad(lambda q: 2*q*q/(1 + np.exp(q*q - eta)), 0, 8)[0]
    return 2/np.sqrt(np.pi)*value


eta = brentq(lambda x: N_BAND*fermi_half(x) - DONORS, -5, 10)
k_simple = DONORS/N_INTRINSIC
k_degenerate = np.exp(eta)*N_BAND/N_INTRINSIC
left_fermi = 1/(1 + k_degenerate*LAYER/W)
k_needed = 9*W/LAYER

print("INPUTS (rough round values, regime of gold in silicon)")
print(f"temperature {TEMP:.0f} K; wafer thickness {W*1e4:.0f} um")
print(f"initial gold C_0 {C0:.1e} cm^-3; r = C_i_eq/C_s_eq {RATIO:.3f}")
print(f"D_i {D_AU:.1e} cm2/s; D_I {D_SI:.1e} cm2/s; C_I_eq {CI_EQ:.1e} cm^-3")
print(f"capture radius {CAPTURE*1e7:.2f} nm")
print("LATTICE SUM, factors relative to S = 1")
for row in lattice_rows:
    print("S %.2f: Au_i/Au_s x%.2f, vacancies x%.5f," % row[:3])
    print("   layer/bulk Au_s x%.4f, non-lattice trap/Au_s x%.2f" % row[3:])
print("UNIFORM FIXED S: mobile share, D_eff, slowest decay time")
for sup, t_num, t_formula in rate_rows:
    print(f"S {sup:.0f}: share {RATIO*sup/(1+RATIO*sup):.4f}, "
          f"D_eff {d_eff(sup):.3e} cm2/s")
    print(f"   decay time: operator {t_num:.1f} s, formula {t_formula:.1f} s")
print(f"kT ln S at S=10: {k_boltzmann*TEMP/charge*np.log(10):.3f} eV")
print("SUPPLY OF SELF-INTERSTITIALS")
print(f"gold per area {C0*W:.1e} cm^-2; stock of I {CI_EQ*W:.1e} cm^-2")
print(f"supply closed, gold left: simulated {closed_left:.4f}, "
      f"formula {closed_formula:.4f}")
print(f"sink closed, S=10: gold left {no_sink_total:.4f}, "
      f"mobile share {no_sink_mobile:.4f}")
print(f"alpha {alpha:.2f}; small-storage profile error {profile_error:.4f}")
print(f"small storage, time to 10 % left: S=1 {lim_1:.0f} s, "
      f"S=10 {lim_10:.0f} s")
print(f"   single equation, S=10: {red_10:.0f} s; ratio {lim_1/lim_10:.2f}")
print(f"   same ratio at ten times the gold: {heavy_1/heavy_lim_10:.2f}")
print("WORKED EXAMPLE, full model")
for sup, left, t10 in example:
    print(f"S {sup:.0f}: left after 1 h {100*left:.1f} %, "
          f"time to 10 % left {t10:.0f} s = {t10/HOUR:.2f} h")
print(f"speed-up from S=1 to S=10: {example[0][2]/example[2][2]:.2f}")
print(f"mesh 60 to 120 cells, shift of S=10 time: {100*mesh_shift:.3f} %")
print(f"back face at 900 s, S=10: s {s_mid[-1]:.3f}, u {u_mid[-1]:.2f}, "
      f"formula u {10/(1+alpha*s_mid[-1]):.2f}")
print("NEGLECTED EFFECTS")
print(f"back face pinned at u=1, time to 10 %: S=1 {pinned_1:.0f} s, "
      f"S=10 {pinned_10:.0f} s")
print(f"ten times the gold, S=10, time to 10 %: {heavy_10:.0f} s")
print(f"kick-out time at S=1 {1/KF:.2f} s; Au_i path before capture "
      f"{np.sqrt(D_AU/KB)*1e4:.2f} um")
print(f"P layer {LAYER*1e4:.0f} um, donors {DONORS:.0e}, n_i "
      f"{N_INTRINSIC:.0e}, N_c {N_BAND:.1e} cm^-3")
print(f"   Fermi-level factor k: simple {k_simple:.0f}, "
      f"degenerate {k_degenerate:.1f}")
print(f"   gold left with that k {100*left_fermi:.1f} %; "
      f"k needed for 10 % left {k_needed:.0f}")
print("verified")
```

Output:

```
INPUTS (rough round values, regime of gold in silicon)
temperature 1273 K; wafer thickness 500 um
initial gold C_0 1.0e+13 cm^-3; r = C_i_eq/C_s_eq 0.010
D_i 1.0e-05 cm2/s; D_I 1.0e-05 cm2/s; C_I_eq 1.0e+11 cm^-3
capture radius 0.50 nm
LATTICE SUM, factors relative to S = 1
S 10.00: Au_i/Au_s x10.00, vacancies x0.10000,
   layer/bulk Au_s x1.0000, non-lattice trap/Au_s x10.00
S 99.90: Au_i/Au_s x99.90, vacancies x0.01000,
   layer/bulk Au_s x1.0000, non-lattice trap/Au_s x99.99
UNIFORM FIXED S: mobile share, D_eff, slowest decay time
S 1: share 0.0099, D_eff 9.901e-08 cm2/s
   decay time: operator 10234.6 s, formula 10233.4 s
S 10: share 0.0909, D_eff 9.091e-07 cm2/s
   decay time: operator 1114.6 s, formula 1114.5 s
S 1000: share 0.9091, D_eff 9.091e-06 cm2/s
   decay time: operator 111.5 s, formula 111.5 s
kT ln S at S=10: 0.253 eV
SUPPLY OF SELF-INTERSTITIALS
gold per area 5.0e+11 cm^-2; stock of I 5.0e+09 cm^-2
supply closed, gold left: simulated 0.9801, formula 0.9801
sink closed, S=10: gold left 1.0000, mobile share 0.0909
alpha 1.00; small-storage profile error 0.0000
small storage, time to 10 % left: S=1 30708 s, S=10 3075 s
   single equation, S=10: 3071 s; ratio 9.98
   same ratio at ten times the gold: 10.00
WORKED EXAMPLE, full model
S 1: left after 1 h 66.9 %, time to 10 % left 30753 s = 8.54 h
S 3: left after 1 h 43.7 %, time to 10 % left 10423 s = 2.90 h
S 10: left after 1 h 7.9 %, time to 10 % left 3309 s = 0.92 h
speed-up from S=1 to S=10: 9.29
mesh 60 to 120 cells, shift of S=10 time: -0.006 %
back face at 900 s, S=10: s 0.873, u 5.34, formula u 5.34
NEGLECTED EFFECTS
back face pinned at u=1, time to 10 %: S=1 23328 s, S=10 7946 s
ten times the gold, S=10, time to 10 %: 12101 s
kick-out time at S=1 0.80 s; Au_i path before capture 2.82 um
P layer 1 um, donors 3e+20, n_i 1e+19, N_c 2.5e+20 cm^-3
   Fermi-level factor k: simple 30, degenerate 45.5
   gold left with that k 91.7 %; k needed for 10 % left 4500
verified
```
